\section*{Why unmodified BKS silica collapses, and a short-range repair}

\section{The question}

The BKS model describes silica by pair energies between point ions. In hot simulations of an amorphous network, an oxygen ion can suddenly fall onto a silicon ion, and the run is lost. Which term in the energy pulls the ions together, where is the barrier that normally keeps them apart, and how strong must an added repulsion be to stop the fall without changing ordinary bonds?

\section{Mechanism: a finite repulsion against divergent attractions}

For two ions at distance $r$ the model energy is
\begin{equation}
\phi(r)=\frac{K}{r}+A e^{-br}-\frac{C}{r^6},\qquad
K=\frac{e^2q_iq_j}{4\pi\varepsilon_0}.
\label{pair}
\end{equation}
The charges are $q_{\rm Si}=2.4$ and $q_{\rm O}=-1.2$, in units of the elementary charge. Energies are in eV and lengths in \AA. The last two terms form the Buckingham part. They act between Si and O and between O and O; two silicon ions have the Coulomb repulsion alone. The parameters are

\begin{center}
\begin{tabular}{lcccc}
pair & $K$ (eV\,\AA) & $A$ (eV) & $b$ (\AA$^{-1}$) & $C$ (eV\,\AA$^6$)\\
Si--O & $-41.4710$ & 18003.7572 & 4.87318 & 133.5381\\
O--O & $20.7355$ & 1388.7730 & 2.76000 & 175.0000
\end{tabular}
\end{center}

Multiply \eqref{pair} by $r^6$:
\begin{equation}
r^6\phi(r)=Kr^5+Ar^6e^{-br}-C\ \longrightarrow\ -C
\qquad(r\to0).
\end{equation}
The exponential tends to the finite value $A$, so it cannot balance $-C/r^6$. Both pair energies therefore go to $-\infty$, even that of two oxygen ions, whose Coulomb energy is repulsive but grows only as $1/r$.

This has a consequence at every temperature. In classical statistics the weight of a pair between an inner cutoff $\epsilon$ and an outer radius $R$ is
\begin{equation}
Z(\epsilon)=\int_\epsilon^R r^2e^{-\phi(r)/k_BT}\,dr .
\label{weight}
\end{equation}
For small $\epsilon$ the integrand is largest at the lower end. There $\phi(r)\simeq\phi(\epsilon)+\phi'(\epsilon)(r-\epsilon)$ with $\phi'(\epsilon)>0$, and integration of the resulting exponential gives
\begin{equation}
Z(\epsilon)\simeq \epsilon^2\,\frac{k_BT}{\phi'(\epsilon)}\,
e^{-\phi(\epsilon)/k_BT}.
\end{equation}
Since $-\phi(\epsilon)\simeq C/\epsilon^6$, this diverges as $\epsilon\to0$ for any $T>0$. The same holds in a network: with the other ions held at finite distances, their energy stays bounded while one pair closes up. Ordinary BKS silica is thus a metastable state at all temperatures. Heating does not create the fault. It makes passage over the barrier more likely.

At 6000 K, with $R=2$ \AA, the computed $\ln Z$ for Si--O (with $Z$ in \AA$^3$) is 66 for $\epsilon=1.0$ \AA, 371 for 0.8 \AA\ and 3787 for 0.6 \AA. The weight follows the cutoff, not the bond.

\section{The barrier of an isolated pair}

The barrier is a maximum of $\phi$, so its position satisfies
\begin{equation}
\phi'(r)=-\frac{K}{r^2}-Abe^{-br}+\frac{6C}{r^7}=0.
\label{slope}
\end{equation}
The radial force is $-\phi'$; a positive slope therefore means a pull inwards. For Si--O, $K<0$ and the first term is positive: Coulomb attraction and dispersion pull together against the exponential.

Equation \eqref{slope} has two roots for Si--O. The inner one is the barrier, at $r_b=1.194$ \AA\ with $\phi=-27.316$ eV. The outer one is a well, at 1.371 \AA\ with $\phi=-27.774$ eV. The isolated pair is held back by
\begin{equation}
-27.316-(-27.774)=0.458\ {\rm eV}.
\end{equation}
At 1.129 \AA\ the inner side is already as deep as the well. The forces at the top balance as
\begin{equation}
\underbrace{29.1}_{\rm Coulomb}+\underbrace{232.1}_{\rm dispersion}
=\underbrace{261.2}_{\rm exponential}\quad{\rm eV/\mbox{\AA}} .
\end{equation}
Dispersion supplies 89\% of the pull. This share alone does not settle the cause, because the Coulomb energy of Si--O also diverges downwards. Each attraction can be removed in turn.

Without dispersion, the maximum moves to 0.023 \AA\ and its energy is about $1.4\times10^4$ eV. The Coulomb singularity is still there, but thermal motion cannot reach it in practice. Without the Coulomb term, the maximum stays near its old place, at 1.098 \AA, but it is high: its energy is $85.3-76.1=9.2$ eV above that of separated ions, and 10.4 eV above the shallow well that remains at 1.84 \AA. With the Coulomb term, the top is only 0.458 eV above the well. Dispersion therefore puts the edge of the fall at a distance the ions can reach, while Coulomb attraction lowers the barrier and moves it outwards by about 0.1 \AA. An easy collapse of the isolated pair needs both. The dangerous distance is not tiny: it is about three quarters of a bond length.

For O--O, \eqref{slope} has one root, a maximum at 1.439 \AA\ with $\phi=20.87$ eV. In the crystal used below, neighbouring oxygens are $7.16/(2\sqrt2)=2.531$ \AA\ apart, where \eqref{pair} gives
\begin{equation}
8.19+1.28-0.67=8.81\ {\rm eV}
\end{equation}
(the sum was rounded last). The pair would have to climb about 12.1 eV. As far as pair energies go, Si--O is the weak point, although O--O pairs can also fall together in a hot network.

\section{The barrier inside a network}

An oxygen in silica is bonded to two silicons and has other oxygens around it. When it moves to a distance $d$ from one silicon, with all other ions fixed, the energy splits into
\begin{equation}
E(d)=\phi(d)+E_{\rm rest}(d).
\end{equation}
At the top, $d_*$, the derivative vanishes, so
\begin{equation}
\phi'(d_*)=-E_{\rm rest}'(d_*).
\label{top}
\end{equation}
If the surroundings resist the approach, $E_{\rm rest}$ rises as $d$ falls and $E_{\rm rest}'<0$. Then $\phi'(d_*)>0$. Between the pair barrier and the pair well $\phi'$ is negative, so a top reached at short distance must lie inside $r_b$. The network barrier is both closer in and of a different height than the pair barrier.

As a small network, take ideal cubic cristobalite: 8 SiO$_2$ units in a periodic cell of edge 7.16 \AA, density 2.17 g/cm$^3$, Si--O bond 1.550 \AA. Coulomb energies come from an Ewald sum; the Buckingham terms are cut at half the cell edge and shifted to zero there. This crystal has the corner-sharing tetrahedra of silica glass, but not its spread of angles or its defects.

Moving one oxygen straight towards a silicon gives $d_*=1.117$ \AA\ and a barrier of 6.40 eV above the starting crystal. The slope of $E_{\rm rest}$ there is $-23.1$ eV/\AA, balanced by the pair as \eqref{top} requires. The height can be split as well. From \eqref{pair},
\begin{align}
\phi(1.117)&=-37.13+77.87-68.75=-28.01\ {\rm eV},\\
\phi(1.550)&=-26.75+9.43-9.62=-26.94\ {\rm eV}.
\end{align}
The approaching pair gains 1.07 eV, so the rest of the network must cost
\begin{equation}
6.40+1.07=7.47\ {\rm eV}.
\end{equation}
On this path the protection comes wholly from the surroundings, which include the second Si--O bond being stretched.

The value 6.40 eV is the highest point of one path with frozen neighbours. It is only an upper bound on the energy needed above this starting crystal, in this cell, and a loose one. If the other ions relax at each Si--O distance, the top lies near 1.13 \AA, about 2 eV above the starting crystal and about 4.7 eV above the relaxed one. That crystal is not itself an energy minimum: its bonds are compressed, and they lengthen when the ions relax. The 6.40 eV is therefore not the barrier from a relaxed crystal, nor the activation energy of a glass or a melt, and a Si--O pair with less support from its neighbours may be easier to close.

The role of heat can be read from a Boltzmann factor. At 6000 K, $k_BT=0.517$ eV and
\begin{equation}
e^{-6.40/0.517}=e^{-12.4}\approx4\times10^{-6},
\end{equation}
while at 300 K the exponent is about $-248$. With the relaxed value of about 4.7 eV the factor at 6000 K is near $10^{-4}$. These factors are not rates, which also need an attempt frequency and the true saddle. They show how the same flaw can stay hidden in a cold solid and appear in a hot liquid, where many bonds make many attempts.

\section{Formula for the repair}

Add a wall that diverges faster than dispersion:
\begin{equation}
V(r)=\phi(r)+\frac{D}{r^n},\qquad n>6,\quad D>0.
\end{equation}
Now $V\to+\infty$ as $r\to0$. That removes the singularity for any positive $D$, but a weak wall leaves a false well at short distance. To exclude it, require $V'<0$ throughout the region inside $r_b$:
\begin{equation}
V'(r)=\phi'(r)-\frac{nD}{r^{n+1}}<0
\quad\Longleftrightarrow\quad
D>\frac{r^{n+1}\phi'(r)}{n}.
\end{equation}
This must hold at each $r<r_b$, so the critical strength is
\begin{equation}
D_c=\max_{0<r<r_b}\frac{r^{n+1}\phi'(r)}{n}.
\label{critical}
\end{equation}
The maximum is finite. As $r\to0$, $\phi'\simeq6C/r^7$ and the expression behaves as $6Cr^{n-6}/n\to0$; at $r_b$ it vanishes because $\phi'=0$; between the two it is positive.

At the maximum, the derivative of $r^{n+1}\phi'$ is zero:
\begin{equation}
(n+1)r^n\phi'+r^{n+1}\phi''=0
\quad\Longrightarrow\quad
\phi''=-\frac{(n+1)\phi'}{r}.
\end{equation}
With $D=D_c$ we have $nD_c/r^{n+1}=\phi'$ at this radius $r_c$, and therefore
\begin{equation}
V''=\phi''+\frac{n(n+1)D_c}{r_c^{n+2}}
=-\frac{(n+1)\phi'}{r_c}+\frac{(n+1)\phi'}{r_c}=0.
\end{equation}
Both $V'$ and $V''$ vanish: the false well and the barrier have merged into a flat step. For $D<D_c$ they are separate; for $D>D_c$ both are gone from the energy of the free pair. In a network, a strong inward load from other ions can still produce a second O--O well. Just outside $r_b$, $\phi'$ is already negative, and the wall makes the slope more negative still.

A flat step gives no push at $r_c$, so a margin is needed. With $D=2D_c$,
\begin{equation}
V'(r_c)=\phi'(r_c)-2\phi'(r_c)=-\phi'(r_c).
\end{equation}
The strongest demand on the wall is then met by an outward push as large as the old inward pull.

The power $n$ is a choice. A large $n$ confines the wall to short distance but makes it stiff, which limits the time step. Here $n=24$.

Once each repaired pair energy has a lower bound, so does the total energy of a finite number of ions in a fixed periodic cell. The periodic Coulomb energy adds to each $1/r$ term only a part that remains bounded when two ions meet. The divergence of \eqref{weight} is gone.

\section{Numbers for the wall}

For Si--O, \eqref{critical} gives $D_c=15.30$ eV\,\AA$^{24}$ at $r_c=1.115$ \AA; for O--O it gives 1912 eV\,\AA$^{24}$ at 1.366 \AA. A separate search for the weakest wall that makes $V$ fall steadily with distance (for Si--O, only as far out as the bonding well) reproduces both strengths within 0.2\%. The walls used are twice as strong,
\begin{equation}
D_{\rm SiO}=30.59,\qquad D_{\rm OO}=3824\quad{\rm eV\,\mbox{\AA}}^{24}.
\end{equation}
The pull that the Si--O wall must reverse is
\begin{equation}
\phi'(r_c)=\frac{24D_c}{r_c^{25}}
=\frac{24\times15.30}{1.1152^{25}}\approx24\ {\rm eV/\mbox{\AA}} .
\end{equation}

With this wall, $\ln Z$ for Si--O at 6000 K is 52.921 for all three cutoffs: distances below 1.0 \AA\ no longer contribute noticeably. On the frozen path the energy at the old top rises from 6.40 to 8.55 eV. The difference is the wall itself, $30.59/1.117^{24}=2.15$ eV. Further in, the repaired energy keeps rising and reaches about 1440 eV at 0.85 \AA, whereas the original energy has fallen below that of the crystal.

The cost at normal bonds is small because of the high power. Each SiO$_2$ unit has four Si--O bonds, so
\begin{equation}
\Delta E\simeq4\times\frac{30.59}{1.5502^{24}}
=4\times0.825\ {\rm meV}=3.30\ {\rm meV}.
\end{equation}
The O--O walls add about 0.005 meV. For the pressure, scale all distances uniformly. Then $r\propto\Omega^{1/3}$, where $\Omega$ is the cell volume, and the wall energy varies as $r^{-24}\propto\Omega^{-8}$. Hence
\begin{equation}
\Delta P=-\frac{dE_{\rm wall}}{d\Omega}=\frac{8E_{\rm wall}}{\Omega}
=\frac{8\times(8\times0.003304)}{7.16^3}
=5.76\times10^{-4}\ {\rm eV/\mbox{\AA}^3}.
\end{equation}
This is 0.092 GPa. It refers to the compressed bonds of the ideal cell, which in this model is under a pressure of more than 20 GPa. At the relaxed bond length of about 1.60 \AA\ the wall energy is less than half as large. It is small but not zero, and a study of density at low pressure should evaluate it for the relaxed structure. The isolated Si--O well moves outwards by 0.0046 \AA, from 1.3708 to 1.3754 \AA. That well lies closer in than the network bond and feels a stronger push from the wall, so this is not the change of bond length in silica.

\section{A hot test, and what it does not test}

The original and repaired models were started from the same crystal with the same random velocities, at constant energy, for three sets of velocities. The initial kinetic temperature was 30000 K, far above that of a useful melt simulation, so that a failure could appear within 600 fs. A run counts as collapsed when an Si--O distance falls below 0.9 \AA\ or an O--O distance below 1.1 \AA, well inside the pair barriers.

\begin{center}
\begin{tabular}{cccc}
run & original collapses & \multicolumn{2}{c}{repaired, closest approach (\AA)}\\
 & at (fs) & Si--O & O--O\\
1 & 5.2 & 1.084 & 1.472\\
2 & 158.6 & 1.100 & 1.558\\
3 & 10.8 & 1.125 & 1.581
\end{tabular}
\end{center}

All three original runs collapse through an Si--O pair; none of the repaired runs collapses. The third decimal of the closest approaches has no general meaning: the motion is chaotic, and a small numerical change, such as a shorter time step, can shift them by up to 0.05 \AA\ for Si--O and 0.07 \AA\ for O--O. The early O--O approach in run 1 is not sensitive in this way. While the ions were outside the core region, the total energy was kept within 0.06 eV, against an initial kinetic energy of 89 eV. The collapse is thus a property of the energy surface and not the result of a drifting integration.

The times need care. Those of runs 1 and 3 are so short that the initial velocities carried a bonded silicon and oxygen almost directly together over the barrier, before the energy could spread through the cell. In run 3 the pair starts with only 3.9 eV of relative kinetic energy along the bond, less than the frozen barrier, so the motion of the neighbours also contributes. These times are not samples of a thermal rate. Run 2 fails much later, but a single such time does not give a rate either. In the repaired runs the mean temperature over the second half is about 12000 K, still extreme.

Both walls matter in these runs. Every repaired run brought an Si--O pair inside 1.194 \AA\ without a collapse. No O--O pair came inside its barrier at 1.439 \AA, but the O--O wall already acts further out. At the 1.472 \AA\ reached in run 1 it adds $3824/1.472^{24}=0.36$ eV and pushes the oxygens apart with about 6 eV/\AA. The Si--O wall alone is not enough in such violent collisions: without the O--O wall, run 1 collapses through an O--O pair after about 15 fs. Three short runs of 24 ions also cannot show that the repaired model gives the right liquid structure or diffusion.

The repair has a limited meaning. It replaces an unphysical fall by a repulsion whose strength follows from a mathematical condition, with a chosen power and margin, and not from the electronic structure of colliding ions. Energies at Si--O distances near 1.1 \AA\ should not be used as predictions, for instance of damage by fast particles. For a network whose ions visit this region rarely and briefly, the wall does what is asked of it: it sends them back. The cost is about 3 meV per SiO$_2$ unit in the ideal crystal; in other networks it depends on the bond lengths and their thermal spread. The main computed values are in the numerical output below.

\section*{Numbers as computed}
\begin{verbatim}
Si-O parameters: K=-41.4710 eV A, A=18003.7572 eV, b=4.87318 1/A, C=133.5381 eV A^6
O-O parameters: K=20.7355 eV A, A=1388.7730 eV, b=2.76000 1/A, C=175.0000 eV A^6
Si-O barrier radius: 1.1936 A
Si-O barrier energy: -27.3158 eV
Si-O well radius: 1.3708 A
Si-O well energy: -27.7741 eV
Si-O barrier above well: 0.4583 eV
Si-O core as deep as well at radius: 1.1289 A
O-O barrier radius: 1.4387 A
O-O barrier energy: 20.8682 eV
At Si-O top, Coulomb pull: 29.108 eV/A
At Si-O top, dispersion pull: 232.116 eV/A
At Si-O top, exponential push: 261.224 eV/A
No dispersion, Si-O top radius: 0.02299 A
No dispersion, Si-O top energy: 14291.7 eV
No Coulomb, Si-O top radius: 1.0983 A
Temperature for pair weights: 6000 K
Inner cutoff 1.0 A, ln(weight/A^3): original 66.387, repaired 52.921
Inner cutoff 0.8 A, ln(weight/A^3): original 370.896, repaired 52.921
Inner cutoff 0.6 A, ln(weight/A^3): original 3787.159, repaired 52.921
Critical Si-O wall: 15.2965 eV A^24
Critical Si-O contact radius: 1.1152 A
Critical O-O wall: 1912.12 eV A^24
Critical O-O contact radius: 1.3657 A
Used Si-O wall: 30.5931 eV A^24
Used O-O wall: 3824.24 eV A^24
Repaired Si-O pair well radius: 1.3754 A
Cell edge: 7.16 A
Cell density: 2.174 g/cm^3
Crystal Si-O bond: 1.5502 A
Rock-salt Madelung, Ewald: 1.747544
Rock-salt Madelung, series: 1.747565
Frozen-network top distance: 1.1170 A
Frozen-network barrier: 6.4022 eV
Slope of rest energy at top: -23.094 eV/A
Repaired path energy at old top: 8.5510 eV
Repaired path energy at 0.85 A: 1436.39 eV
Wall energy per SiO2 in crystal: 3.304 meV
Wall pressure in crystal: 0.0923 GPa
Initial kinetic temperature: 30000 K
Initial kinetic energy: 89.19 eV
Time step: 0.2 fs
Maximum run time: 600 fs
Collapse limits: Si-O 0.9 A, O-O 1.1 A
Run 1 original: collapse 5.2 fs, pair Si-O, energy error 0.056 eV
Run 1 repaired: no collapse, min Si-O 1.084 A, min O-O 1.472 A
Run 1 repaired: late mean T 11601 K, energy error 0.035 eV
Run 2 original: collapse 158.6 fs, pair Si-O, energy error 0.037 eV
Run 2 repaired: no collapse, min Si-O 1.100 A, min O-O 1.558 A
Run 2 repaired: late mean T 12759 K, energy error 0.011 eV
Run 3 original: collapse 10.8 fs, pair Si-O, energy error 0.028 eV
Run 3 repaired: no collapse, min Si-O 1.125 A, min O-O 1.581 A
Run 3 repaired: late mean T 11894 K, energy error 0.023 eV
\end{verbatim}
